**X-ray critical angle of hafnia in the free-electron model**

The program evaluates \(\theta_c=\sqrt{2\delta}\) with \(\delta=r_e\lambda^2n_e/(2\pi)\), where \(\theta_c\) is the grazing critical angle, \(r_e\) the classical electron radius, \(\lambda\) the wavelength and \(n_e\) the electron density. For hafnia of density 9.68 g/cm³ at 0.154 nm it prints 0.4125 degree. It asserts that \(\delta\) agrees with the index built from a numerically integrated electron orbit, and that \(\theta_c\) agrees with the end of total reflection found by bisection and with the ratio of plasma energy to photon energy. It also asserts the response of bound electrons, and compares the film reflectance and the penetration depth with direct integration of the wave equation. With rough dispersion corrections for hafnium, \(f'=-6\) and \(f''=5\), the angle falls to 0.398 degree and the reflectance there is 0.50. Without absorption, films of 2 nm and 20 nm on silicon reflect 0.115 and 0.993 of the beam at 0.35 degree.

## Verification by program

```python
"""X-ray critical angle of hafnia (HfO2), free-electron response.

Result under test: theta_c = sqrt(2 delta), delta = r_e lambda^2 n_e / (2 pi),
about 0.41 degree for 9.68 g/cm3 at 0.154 nm.
theta: grazing angle; index = 1 - delta + i beta; n_e: electron density;
r_e: classical electron radius; k: vacuum wave number. Lengths in nm.
Dispersion corrections f', f'' of Hf are rough inputs used only to size
what the free-electron model neglects.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp

wavelength = 0.154                       # nm
density = 9.68                           # g/cm3
molar_mass = 178.49 + 2 * 15.999         # g/mol
electrons = 72 + 2 * 8
r_e = sc.physical_constants["classical electron radius"][0] * 1e9
k = 2 * np.pi / wavelength


def number_density(rho, mass):
    """Formula units per nm3 from g/cm3 and g/mol."""
    return rho * sc.N_A / mass * 1e-21


def delta_formula(n_electrons):
    return r_e * wavelength**2 * n_electrons / (2 * np.pi)


units = number_density(density, molar_mass)
n_e = units * electrons
delta = delta_formula(n_e)
theta_c = np.sqrt(2 * delta)

# --- index from the numerically integrated motion of an electron ---


def orbit_amplitude(resonance):
    """In-phase displacement in units of eE/(m omega^2), start at rest.

    Time is in units of 1/omega, resonance in units of omega. Ten drive
    periods hold whole numbers of free cycles for the resonances used.
    """
    t = np.arange(4000) * (20 * np.pi / 4000)
    sol = solve_ivp(lambda s, y: [y[1], -resonance**2 * y[0] - np.cos(s)],
                    (0, 20 * np.pi), [0.0, 0.0], t_eval=t,
                    method="DOP853", rtol=1e-10, atol=1e-12)
    return 2 * np.mean(sol.y[0] * np.cos(t))


omega = 2 * np.pi * sc.c / (wavelength * 1e-9)
free_amplitude = orbit_amplitude(0.0)
susceptibility = (-n_e * 1e27 * sc.e**2 * free_amplitude
                  / (sc.epsilon_0 * sc.m_e * omega**2))
delta_orbit = 1 - np.sqrt(1 + susceptibility)
assert abs(delta_orbit / delta - 1) < 1e-4   # second order in delta remains

bound = {}
for resonance in (0.2, 1.2):
    bound[resonance] = orbit_amplitude(resonance)
    assert abs(bound[resonance] - 1 / (1 - resonance**2)) < 1e-5
assert bound[1.2] < 0 < bound[0.2]

# --- critical angle as the end of total reflection ---


def normal_component(index, theta):
    """Normal wave number divided by k."""
    return np.sqrt(complex(index)**2 - np.cos(theta)**2)


def fresnel_reflectance(index, theta):
    q = normal_component(index, theta)
    return abs((np.sin(theta) - q) / (np.sin(theta) + q))**2


low, high = 0.001, 0.05
for _ in range(60):
    middle = 0.5 * (low + high)
    if fresnel_reflectance(1 - delta, middle) > 1 - 1e-9:
        low = middle
    else:
        high = middle
theta_edge = 0.5 * (low + high)
assert abs(theta_edge / theta_c - 1) < 1e-4

# --- plasma energy over photon energy, in Hartree atomic units ---
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
plasma_eV = np.sqrt(4 * np.pi * n_e * bohr_nm**3) * hartree_eV
photon_eV = sc.h * sc.c / (wavelength * 1e-9) / sc.e
assert abs(plasma_eV / photon_eV / theta_c - 1) < 1e-6
assert round(np.degrees(theta_c), 2) == 0.41

# --- hafnia film on silicon: layer formula against the wave equation ---
n_si = number_density(2.33, 28.085) * 14
delta_si = delta_formula(n_si)
index_si = 1 - delta_si


def film_reflectance(index, thickness, theta):
    s = np.sin(theta)
    q = normal_component(index, theta)
    q_sub = normal_component(index_si, theta)
    top = (s - q) / (s + q)
    bottom = (q - q_sub) / (q + q_sub)
    phase = np.exp(2j * k * q * thickness)
    return abs((top + bottom * phase) / (1 + top * bottom * phase))**2


def integrate_film(index, thickness, theta, depths):
    """Reflectance and field at the given depths from the wave equation."""
    q_sub = normal_component(index_si, theta)
    strength = k**2 * (complex(index)**2 - np.cos(theta)**2)
    sol = solve_ivp(lambda z, y: [y[1], -strength * y[0]],
                    (thickness, 0.0), [1.0 + 0j, 1j * k * q_sub],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    dense_output=True)
    field, slope = sol.y[:, -1]
    ks = 1j * k * np.sin(theta)
    reflectance = abs((ks * field - slope) / (ks * field + slope))**2
    return reflectance, [sol.sol(z)[0] for z in depths]


# --- rough dispersion corrections of Hf near this wavelength ---
f_prime, f_second = -6.0, 5.0
l3_edge_eV = 9600.0                      # rough L3 edge of Hf
assert l3_edge_eV > photon_eV
delta_disp = delta_formula(units * (electrons + f_prime))
beta = delta_formula(units * f_second)
theta_disp = np.sqrt(2 * delta_disp)
index_disp = 1 - delta_disp + 1j * beta
reflectance_at_edge = fresnel_reflectance(index_disp, theta_disp)
apparent_density = density * (theta_disp / theta_c)**2
angles = np.linspace(0.8, 1.2, 4001) * theta_disp
curve = np.array([fresnel_reflectance(index_disp, a) for a in angles])
theta_steep = angles[np.argmin(np.gradient(curve, angles))]
assert abs(theta_steep / theta_disp - 1) < 0.04
assert reflectance_at_edge < 0.9

theta_film = np.radians(0.35)
film = {}
for thickness in (2.0, 20.0):
    film[thickness] = film_reflectance(1 - delta, thickness, theta_film)
    for index in (1 - delta, index_disp):
        direct, _ = integrate_film(index, thickness, theta_film, [])
        layered = film_reflectance(index, thickness, theta_film)
        assert abs(direct - layered) < 1e-6
assert film[2.0] < 0.9 and film[20.0] > 0.95

theta_probe = np.radians(0.30)
depth = wavelength / (4 * np.pi * np.sqrt(theta_c**2 - theta_probe**2))
_, (field_a, field_b) = integrate_film(1 - delta, 40.0, theta_probe, [2, 5])
depth_direct = 3.0 / np.log(abs(field_a / field_b)**2)
assert abs(depth_direct / depth - 1) < 1e-3

theta_light = np.sqrt(2 * delta_formula(0.95 * n_e))

print(f"wavelength                         {wavelength:.3f} nm")
print(f"photon energy                      {photon_eV:.0f} eV")
print(f"mass density                       {density:.2f} g/cm3")
print(f"molar mass                         {molar_mass:.3f} g/mol")
print(f"electrons per formula unit         {electrons}")
print(f"formula units per volume           {units:.3f} nm^-3")
print(f"electron density                   {n_e:.1f} nm^-3")
print(f"classical electron radius          {r_e:.4e} nm")
print(f"delta, formula                     {delta:.4e}")
print(f"delta, integrated orbit            {delta_orbit:.4e}")
print(f"critical angle                     {theta_c*1e3:.3f} mrad")
print(f"critical angle                     {np.degrees(theta_c):.4f} deg")
print(f"end of total reflection, bisection {np.degrees(theta_edge):.4f} deg")
print(f"plasma energy                      {plasma_eV:.2f} eV")
print(f"plasma energy / photon energy      {plasma_eV/photon_eV:.6f}")
print(f"free-electron weight, w0/w = 0.2   {bound[0.2]:.3f}")
print(f"free-electron weight, w0/w = 1.2   {bound[1.2]:.3f}")
print(f"Hf L3 edge, rough input            {l3_edge_eV:.0f} eV")
print(f"Hf f' and f'', rough inputs        {f_prime:.0f}, {f_second:.0f}")
print(f"delta with f'                      {delta_disp:.3e}")
print(f"beta with f''                      {beta:.2e}")
print(f"critical angle with f'             {np.degrees(theta_disp):.3f} deg")
print(f"change of angle by f'              "
      f"{100*(theta_disp/theta_c-1):.1f} %")
print(f"reflectance there, with absorption {reflectance_at_edge:.2f}")
print(f"steepest fall of reflectance       {np.degrees(theta_steep):.3f} deg")
print(f"density inferred if f' is ignored  {apparent_density:.2f} g/cm3")
print(f"critical angle, density 5 % lower  {np.degrees(theta_light):.3f} deg")
print(f"1/e intensity depth at 0.30 deg    {depth:.2f} nm")
print(f"same depth from wave equation      {depth_direct:.2f} nm")
print(f"silicon density, input             {2.33:.2f} g/cm3")
print(f"silicon critical angle             "
      f"{np.degrees(np.sqrt(2*delta_si)):.3f} deg")
print(f"reflectance at 0.35 deg, 2 nm film  {film[2.0]:.3f} (no absorption)")
print(f"reflectance at 0.35 deg, 20 nm film {film[20.0]:.3f} (no absorption)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
wavelength                         0.154 nm
photon energy                      8051 eV
mass density                       9.68 g/cm3
molar mass                         210.488 g/mol
electrons per formula unit         88
formula units per volume           27.695 nm^-3
electron density                   2437.1 nm^-3
classical electron radius          2.8179e-06 nm
delta, formula                     2.5922e-05
delta, integrated orbit            2.5923e-05
critical angle                     7.200 mrad
critical angle                     0.4125 deg
end of total reflection, bisection 0.4125 deg
plasma energy                      57.97 eV
plasma energy / photon energy      0.007200
free-electron weight, w0/w = 0.2   1.042
free-electron weight, w0/w = 1.2   -2.273
Hf L3 edge, rough input            9600 eV
Hf f' and f'', rough inputs        -6, 5
delta with f'                      2.415e-05
beta with f''                      1.47e-06
critical angle with f'             0.398 deg
change of angle by f'              -3.5 %
reflectance there, with absorption 0.50
steepest fall of reflectance       0.400 deg
density inferred if f' is ignored  9.02 g/cm3
critical angle, density 5 % lower  0.402 deg
1/e intensity depth at 0.30 deg    2.48 nm
same depth from wave equation      2.48 nm
silicon density, input             2.33 g/cm3
silicon critical angle             0.221 deg
reflectance at 0.35 deg, 2 nm film  0.115 (no absorption)
reflectance at 0.35 deg, 20 nm film 0.993 (no absorption)
ALL CHECKS PASSED
```
